# Multimode Defect Luminescence Lineshapes from the Phonon Generating Function: a program that tests the result

```python
"""Multimode defect luminescence from the phonon generating function.

Result under test: with x = E_ZPL - E (net energy given to phonons),
  A(x) = (1/2 pi) int dt exp(i x t) G(t),
  G(t) = exp{ sum_k S_k [(n_k+1)(exp(-i e_k t)-1) + n_k (exp(i e_k t)-1)] },
has unit area, zero-phonon weight exp(-int S(e)(2n+1) de) for a continuum,
and reduces to the Poisson law for one mode at zero temperature.
S_k: partial Huang-Rhys factors, e_k: phonon energies (meV),
n_k: Bose occupations, t: time in units of hbar/meV.
Model: equal harmonic modes in both states, displaced minima, constant dipole.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.special import iv

KB = const.k / const.e * 1e3                    # meV/K
HC = const.h * const.c / const.e * 1e9          # eV nm
H_FS = const.h / const.e * 1e3 * 1e15           # meV fs

# Round model parameters, in the rough regime of a visible AlN colour centre
E_ZPL = 2000.0                                  # meV
S_AC, CUT_AC = 0.6, 70.0
S_RES, E_RES, W_RES = 0.4, 60.0, 8.0            # W: half-support = FWHM
S_OPT, E_OPT, W_OPT = 0.5, 95.0, 12.0
S_TOTAL = S_AC + S_RES + S_OPT
SLOPE_AC = 6 * S_AC / CUT_AC**2                 # S(e)/e as e -> 0
STEP, NGRID = 0.25, 8192                        # meV, points
FWHM = 2.0                                      # meV, Gaussian resolution
T_COLD, T_WARM = 10.0, 300.0                    # K
TO_SIGMA = 1 / (2 * math.sqrt(2 * math.log(2)))


def raised_cosine(strength, centre, width):
    return (centre - width, centre + width,
            lambda e: strength / width
            * np.cos(np.pi * (e - centre) / (2 * width))**2)


BANDS = [(0.0, CUT_AC, lambda e: SLOPE_AC * e * (1 - (e / CUT_AC)**2)**2),
         raised_cosine(S_RES, E_RES, W_RES),
         raised_cosine(S_OPT, E_OPT, W_OPT)]


def bose(e, temp):
    e = np.asarray(e, float)
    return np.zeros_like(e) if temp == 0 else 1 / np.expm1(e / (KB * temp))


def two_sided_weights(temp, step=STEP, npts=NGRID):
    """Phonon emission (positive index) and absorption (negative index)."""
    k = np.arange(1, int(120 / step))
    e = k * step
    dens = sum(np.where((e > lo) & (e < hi), f(e), 0.0) for lo, hi, f in BANDS)
    n = bose(e, temp)
    s = np.zeros(npts)
    s[k] = dens * (n + 1) * step
    s[-k] = dens * n * step
    s[0] = SLOPE_AC * KB * temp * step          # finite limit at zero energy
    return s


def generating_function(s):
    return np.exp(np.fft.fft(s) - s.sum())


def distribution(s):
    return np.fft.ifft(generating_function(s)).real


def broadened(temp, fwhm, sideband_only=False):
    """Density per meV on the periodic grid, Gaussian resolution."""
    s = two_sided_weights(temp)
    g = generating_function(s)
    if sideband_only:
        g = g - np.exp(-s.sum())
    t = 2 * np.pi * np.fft.fftfreq(NGRID, d=STEP)
    return np.fft.ifft(g * np.exp(-(fwhm * TO_SIGMA * t)**2 / 2)).real / STEP


NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def band_nodes():
    for lo, hi, f in BANDS:
        e = lo + (hi - lo) * (NODES + 1) / 2
        yield e, WEIGHTS * (hi - lo) / 2 * f(e)


def phonon_integral(power, temp=None):
    """int S(e) e^power de, with the factor (2n+1) if temp is given."""
    return sum(float(np.sum(w * e**power *
               (1 if temp is None else 2 * bose(e, temp) + 1)))
               for e, w in band_nodes())


def direct_lineshape(x, temp, fwhm):
    """Time integral over the continuous phonon density, without any FFT."""
    sigma, dt = fwhm * TO_SIGMA, 0.004
    t = np.arange(0, 8 / sigma, dt)
    exponent = np.zeros(len(t), complex)
    for e, w in band_nodes():
        n = bose(e, temp)
        phase = np.exp(-1j * np.outer(t, e))
        exponent += phase @ (w * (n + 1)) + phase.conj() @ (w * n)
        exponent -= np.sum(w * (2 * n + 1))
    g = np.exp(exponent - (sigma * t)**2 / 2)
    g[0] *= 0.5
    return (np.exp(1j * np.outer(x, t)) @ g).real * dt / np.pi


# ---- Oscillator matrices; products are formed in a larger basis, then cut
M = 90
lower = np.diag(np.sqrt(np.arange(1.0, M + 8)), 1)
q_big = (lower + lower.T) / math.sqrt(2)
diff = lower - lower.T
Q1, Q2, Q3, Q4 = [np.linalg.matrix_power(q_big, j)[:M, :M] for j in (1, 2, 3, 4)]
P2 = (-diff @ diff / 2)[:M, :M]
ONE = np.eye(M)


def excited_states(S, ratio=1.0, sign=1):
    """Eigenpairs, in units of the ground-state quantum, ground basis."""
    qe = sign * math.sqrt(2 * S)
    return np.linalg.eigh(P2 / 2 + ratio**2 * (Q2 - 2 * qe * Q1 + qe**2 * ONE) / 2)


K_NET, M_USED = 30, 45


def fc_distribution(e, S, temp):
    """Net phonon number distribution from diagonalised Franck-Condon factors."""
    vecs = excited_states(S)[1]
    m = np.arange(M_USED)
    pop = (m == 0).astype(float) if temp == 0 else np.exp(-m * e / (KB * temp))
    pop /= pop.sum()
    out = np.zeros(2 * K_NET + 1)
    for i in m:
        for n in range(max(0, i - K_NET), min(M, i + K_NET + 1)):
            out[n - i + K_NET] += pop[i] * vecs[n, i]**2
    return out


# ---- Test: generating function of one warm mode from the operator trace
e1, S1 = E_RES, S_TOTAL
n1 = float(bose(e1, T_WARM))
vals, vecs = excited_states(S1)
pop = np.exp(-np.arange(M_USED) * e1 / (KB * T_WARM))
pop /= pop.sum()
for tau in (0.3, 1.1, 2.9):                     # time in units of hbar/e1
    inner = np.exp(-1j * tau * (np.arange(M) + 0.5)) @ vecs[:, :M_USED]**2
    trace = np.sum(pop * np.exp(1j * tau * vals[:M_USED]) * inner)
    formula = np.exp(S1 * ((n1 + 1) * (np.exp(-1j * tau) - 1)
                           + n1 * (np.exp(1j * tau) - 1)))
    assert abs(trace - formula) < 1e-9

# ---- Test: Poisson law, warm Bessel law and detailed balance for one mode
fc_cold = fc_distribution(e1, S1, 0)
fc_warm = fc_distribution(e1, S1, T_WARM)
poisson = np.array([math.exp(-S1) * S1**p / math.factorial(p) for p in range(12)])
assert np.max(abs(fc_cold[K_NET:K_NET + 12] - poisson)) < 1e-10
for p in range(-5, 9):
    bessel = (math.exp(-S1 * (2 * n1 + 1)) * ((n1 + 1) / n1)**(p / 2)
              * iv(abs(p), 2 * S1 * math.sqrt(n1 * (n1 + 1))))
    assert abs(fc_warm[K_NET + p] - bessel) < 1e-10
for p in (1, 2, 3):
    ratio = fc_warm[K_NET - p] / fc_warm[K_NET + p]
    assert abs(ratio / math.exp(-p * e1 / (KB * T_WARM)) - 1) < 1e-6

# ---- Test: narrow phonon band through the FFT, integrated peak by peak
k = np.arange(1, 480)
lo, hi, f = raised_cosine(S1, e1, 2.0)
s_narrow = np.zeros(NGRID)
s_narrow[k] = np.where((k * STEP > lo) & (k * STEP < hi), f(k * STEP), 0) * STEP
p_narrow = distribution(s_narrow)
per = int(round(e1 / STEP))
fft_peaks = np.array([p_narrow[np.arange(j * per - per // 2, j * per + per // 2)
                               % NGRID].sum() for j in range(6)])
assert np.max(abs(fft_peaks - fc_cold[K_NET:K_NET + 6])) < 1e-9

# ---- Test: three warm discrete modes, FFT against convolved FC factors
unit, size = 5.0, 4096
s_three, conv = np.zeros(size), np.array([1.0])
for e, S in ((30.0, S_AC), (E_RES, S_RES), (E_OPT, S_OPT)):
    j, n = int(round(e / unit)), float(bose(e, T_WARM))
    s_three[j] += S * (n + 1)
    s_three[-j] += S * n
    spread = np.zeros(2 * K_NET * j + 1)
    spread[::j] = fc_distribution(e, S, T_WARM)
    conv = np.convolve(conv, spread)
half = len(conv) // 2
three_error = np.max(abs(distribution(s_three)[np.arange(-half, half + 1) % size]
                         - conv))
assert three_error < 1e-9

# ---- Test: continuum, FFT against the explicit multiphonon series
s_warm = two_sided_weights(T_WARM)
p_warm = distribution(s_warm)
reach, orders = 480, 25
kernel = s_warm[np.arange(-reach, reach + 1) % NGRID]
series = np.zeros(2 * reach * orders + 1)
mid = reach * orders
term = np.array([math.exp(-kernel.sum())])
series[mid] += term[0]
for order in range(1, orders + 1):
    term = np.convolve(term, kernel) / order
    series[mid - order * reach: mid + order * reach + 1] += term
idx = np.arange(-1600, 4000)
assert np.max(abs(series[mid + idx] - p_warm[idx % NGRID])) < 1e-11

# ---- Test: continuum, FFT against direct time quadrature; area from the latter
x_int = np.arange(-400, 1001)
road_error, areas = {}, {}
for temp in (T_COLD, T_WARM):
    direct = direct_lineshape(x_int, temp, FWHM)
    pick = (x_int * int(round(1 / STEP))) % NGRID
    road_error[temp] = np.max(abs(direct - broadened(temp, FWHM)[pick]))
    areas[temp] = direct.sum() * 1.0            # spacing 1 meV
    assert road_error[temp] < 1e-5
    assert abs(areas[temp] - 1) < 1e-5

# ---- Test: zero-phonon weight on the grid against the continuous integral
zpl = {}
for temp in (0.0, T_COLD, 77.0, T_WARM):
    zpl[temp] = math.exp(-phonon_integral(0, temp))
    assert abs(math.exp(-two_sided_weights(temp).sum()) / zpl[temp] - 1) < 1e-4
assert abs(zpl[0.0] - math.exp(-S_TOTAL)) < 1e-10
without_zero_bin = math.exp(-(s_warm.sum() - s_warm[0]))

# ---- Test: moments and the photon share of the zero-phonon line
x_grid = np.fft.fftfreq(NGRID) * NGRID * STEP
relax, third = phonon_integral(1), phonon_integral(3)
variance, share = {}, {}
for temp in (T_COLD, T_WARM):
    p = distribution(two_sided_weights(temp))
    variance[temp] = phonon_integral(2, temp)
    mean = E_ZPL - relax
    cube = mean**3 + 3 * mean * variance[temp] - third
    assert abs(np.sum(p * x_grid) / relax - 1) < 1e-4
    assert abs(np.sum(p * (x_grid - relax)**2) / variance[temp] - 1) < 1e-4
    assert abs(np.sum(p * (x_grid - relax)**3) / third - 1) < 1e-3
    assert abs(np.sum(p * (E_ZPL - x_grid)**3) / cube - 1) < 1e-6
    share[temp] = zpl[temp] * E_ZPL**3 / cube

# ---- Test: a period that is too short keeps unit sum but spoils the mean
n_short = 1024
p_short = distribution(two_sided_weights(T_WARM, npts=n_short))
mean_short = np.sum(p_short * np.fft.fftfreq(n_short) * n_short * STEP)
assert abs(p_short.sum() - 1) < 1e-10 and abs(mean_short - relax) > 10

# ---- Sideband shape, and visibility of the zero-phonon line
side = {temp: broadened(temp, FWHM, True) for temp in (T_COLD, T_WARM)}
photon_side = side[T_COLD] * (E_ZPL - x_grid)**3
x_peak = x_grid[np.argmax(side[T_COLD])]
e_peak = (E_ZPL - x_grid[np.argmax(photon_side)]) / 1e3


def visibility(temp, fwhm):
    height = zpl[temp] / (fwhm * TO_SIGMA * math.sqrt(2 * math.pi))
    return height / np.max(broadened(temp, fwhm, True))


# ---- Neglected effects, one effective mode carrying the full S, 0 K
base = math.exp(-S_TOTAL)
SOFT, ANH, ETA, WIDE = 0.9, 0.05, 0.1, 10.0
v_soft = excited_states(S_TOTAL, SOFT)[1][:, 0]
w_soft = v_soft[0]**2
closed = (2 * math.sqrt(SOFT) / (1 + SOFT)
          * math.exp(-2 * S_TOTAL * SOFT / (1 + SOFT)))
assert abs(w_soft - closed) < 1e-9
ground_anh = np.linalg.eigh(P2 / 2 + Q2 / 2 - ANH * Q3 / 2
                            + 7 * ANH**2 * Q4 / 24)[1][:, 0]
w_anh = [float(ground_anh @ excited_states(S_TOTAL, 1.0, sg)[1][:, 0])**2
         for sg in (1, -1)]
w_dip = []
v0, q_e = excited_states(S_TOTAL)[1][:, 0], math.sqrt(2 * S_TOTAL)
for eta in (ETA, -ETA):
    acted = v0 + eta * (Q1 @ v0 - q_e * v0)
    w_dip.append(acted[0]**2 / (acted @ acted))
    closed = base * (1 - eta * math.sqrt(S_TOTAL / 2))**2 / (1 + eta**2 / 2)
    assert abs(w_dip[-1] - closed) < 1e-9


def percent(w):
    return 100 * (w / base - 1)


print(f"ZPL energy {E_ZPL/1e3:.3f} eV, wavelength {HC/(E_ZPL/1e3):.1f} nm")
print(f"acoustic: S {S_AC}, cutoff {CUT_AC} meV")
print(f"resonance: S {S_RES}, centre {E_RES}, FWHM {W_RES} meV")
print(f"optical: S {S_OPT}, centre {E_OPT}, FWHM {W_OPT} meV")
print(f"total S {S_TOTAL:.2f}; resolution FWHM {FWHM} meV")
print(f"grid: step {STEP} meV, {NGRID} points, period {STEP*NGRID:.0f} meV")
print(f"time step {H_FS/(STEP*NGRID):.3f} fs, span {H_FS/STEP/1e3:.2f} ps")
print(f"relaxation energy {relax:.2f} meV")
print(f"third cumulant of x {third:.4e} meV^3")
for temp, w in zpl.items():
    print(f"zero-phonon weight at {temp:.0f} K: {w:.5f}")
print(f"same at {T_WARM:.0f} K, zero bin left out: {without_zero_bin:.5f}")
for temp in (T_COLD, T_WARM):
    print(f"{temp:.0f} K: rms width {math.sqrt(variance[temp]):.2f} meV, "
          f"ZPL photon share {share[temp]:.5f}")
    print(f"{temp:.0f} K: area by quadrature {areas[temp]:.7f}, "
          f"max FFT difference {road_error[temp]:.1e} /meV")
print("sideband density (1e-3/meV) at x (meV): cold, warm")
for x in (-30, 0, 30, 60, 95, 125, 155, 190):
    i = int(round(x / STEP)) % NGRID
    print(f"  x {x:4d}: {1e3*side[T_COLD][i]:.3f}, {1e3*side[T_WARM][i]:.3f}")
print(f"cold sideband maximum of A at x = {x_peak:.2f} meV")
print(f"cold photon sideband peak {e_peak:.4f} eV, {HC/e_peak:.1f} nm")
print(f"single mode {e1:.0f} meV, S {S1:.1f}, 0 K: p, Poisson, FC, FFT")
for p in range(6):
    print(f"  {p}: {poisson[p]:.6f} {fc_cold[K_NET+p]:.6f} {fft_peaks[p]:.6f}")
print(f"same mode at {T_WARM:.0f} K: occupation {n1:.4f}")
print(f"  exp(-S(2n+1)) {math.exp(-S1*(2*n1+1)):.5f}, "
      f"full weight at ZPL energy {fc_warm[K_NET]:.5f}")
print(f"three warm modes: max FFT-FC difference {three_error:.1e}")
print(f"short period {n_short*STEP:.0f} meV: sum {p_short.sum():.6f}, "
      f"mean x {mean_short:.2f} meV")
print("neglected effects: change of zero-phonon weight at 0 K")
print(f"  excited mode energy x {SOFT}: {percent(w_soft):+.1f} %")
print(f"  Morse-type anharmonicity a = {ANH}: "
      f"{percent(w_anh[0]):+.1f} or {percent(w_anh[1]):+.1f} %")
print(f"  dipole slope +/-{ETA} per unit q: "
      f"{percent(w_dip[0]):+.1f} or {percent(w_dip[1]):+.1f} %")
print("ZPL height / sideband maximum:")
for temp, width in ((T_COLD, FWHM), (T_WARM, FWHM), (T_WARM, WIDE)):
    print(f"  {temp:.0f} K, FWHM {width:.0f} meV: {visibility(temp, width):.2f}")
print("PASS")
```

Running it gives:

```
ZPL energy 2.000 eV, wavelength 619.9 nm
acoustic: S 0.6, cutoff 70.0 meV
resonance: S 0.4, centre 60.0, FWHM 8.0 meV
optical: S 0.5, centre 95.0, FWHM 12.0 meV
total S 1.50; resolution FWHM 2.0 meV
grid: step 0.25 meV, 8192 points, period 2048 meV
time step 2.019 fs, span 16.54 ps
relaxation energy 90.70 meV
third cumulant of x 5.4973e+05 meV^3
zero-phonon weight at 0 K: 0.22313
zero-phonon weight at 10 K: 0.22273
zero-phonon weight at 77 K: 0.20198
zero-phonon weight at 300 K: 0.07796
same at 300 K, zero bin left out: 0.07833
10 K: rms width 81.86 meV, ZPL photon share 0.25462
10 K: area by quadrature 1.0000003, max FFT difference 4.6e-09 /meV
300 K: rms width 87.74 meV, ZPL photon share 0.08905
300 K: area by quadrature 1.0000001, max FFT difference 1.9e-09 /meV
sideband density (1e-3/meV) at x (meV): cold, warm
  x  -30: 0.000, 1.271
  x    0: 0.152, 3.074
  x   30: 3.492, 4.055
  x   60: 12.428, 7.581
  x   95: 11.135, 6.838
  x  125: 3.163, 3.378
  x  155: 4.504, 3.452
  x  190: 2.814, 2.275
cold sideband maximum of A at x = 60.00 meV
cold photon sideband peak 1.9400 eV, 639.1 nm
single mode 60 meV, S 1.5, 0 K: p, Poisson, FC, FFT
  0: 0.223130 0.223130 0.223130
  1: 0.334695 0.334695 0.334695
  2: 0.251021 0.251021 0.251021
  3: 0.125511 0.125511 0.125511
  4: 0.047067 0.047067 0.047067
  5: 0.014120 0.014120 0.014120
same mode at 300 K: occupation 0.1089
  exp(-S(2n+1)) 0.16096, full weight at ZPL energy 0.20774
three warm modes: max FFT-FC difference 1.7e-16
short period 256 meV: sum 1.000000, mean x 14.54 meV
neglected effects: change of zero-phonon weight at 0 K
  excited mode energy x 0.9: +8.1 %
  Morse-type anharmonicity a = 0.05: +7.8 or -7.3 %
  dipole slope +/-0.1 per unit q: -17.0 or +17.5 %
ZPL height / sideband maximum:
  10 K, FWHM 2 meV: 8.42
  300 K, FWHM 2 meV: 4.83
  300 K, FWHM 10 meV: 1.20
PASS
```
